# London Attraction of Two Identical Dipole-Coupled Quantum Oscillators

A silica particle left on an oxide-covered wafer after rinsing and drying may carry no net charge, and as a first picture each of its formula units can be taken as a positive charge with its electrons centred on it, without a permanent dipole or higher moment. If the electrons are treated as classical charges at rest in their equilibrium positions, such a unit produces no field outside itself, induces nothing in its neighbour, and feels no force from it. That calculation leaves out an attraction which is present even at zero temperature. It also gives no means of turning a measurable property, the polarizability, into an interaction strength. Both gaps are closed by treating the charges as quantum oscillators, whose positions fluctuate in the ground state.

## Model and theorem

Each of two identical units consists of a fixed charge $+q$ and a mobile charge $-q$ of mass $m$. The mobile charge is bound to the fixed one by an isotropic harmonic force of angular frequency $\omega_0$. The fixed charges are a distance $R$ apart along $z$, and $\mathbf r_1,\mathbf r_2$ are the displacements of the mobile charges from their own centres. The assumptions are:

1. there is no charge overlap or exchange between units;
2. the Coulomb interaction is kept to its leading, dipole–dipole term;
3. the interaction is instantaneous;
4. the pair is in its ground state, in vacuum.

The polarizability volume $\alpha$ is defined by $\mathbf p=4\pi\varepsilon_0\alpha\mathbf E$ for a static field $\mathbf E$. The coupling ratio is $\kappa=\alpha/R^3$.

**Theorem.** For $R^3>2\alpha$ the ground-state interaction energy of this model is
$$E(R)=\frac{\hbar\omega_0}{2}\sum_{c=1,1,-2}\left[\sqrt{1+c\kappa}+\sqrt{1-c\kappa}-2\right].$$
It is negative, and for $\kappa\ll1$
$$E(R)=-\frac{C_6}{R^6}+O(R^{-12}),\qquad C_6=\frac34\hbar\omega_0\alpha^2 .$$

## Three lemmas

**Lemma 1 (static response).** $\alpha=q^2/(4\pi\varepsilon_0m\omega_0^2)$.

*Proof.* In a static field the forces on the mobile charge balance: $-q\mathbf E-m\omega_0^2\mathbf r=0$, so $\mathbf r=-q\mathbf E/(m\omega_0^2)$. The dipole moment is $\mathbf p=-q\mathbf r=q^2\mathbf E/(m\omega_0^2)$. Comparison with the definition of $\alpha$ gives the result. ∎

**Lemma 2 (coupling).** The leading interaction between the units is
$$V_3=\frac{q^2}{4\pi\varepsilon_0R^3}\,(x_1x_2+y_1y_2-2z_1z_2).$$

*Proof.* The four Coulomb terms between the units are
$$V=\frac{q^2}{4\pi\varepsilon_0}\left[\frac1R+\frac1{|R\hat{\mathbf z}+\mathbf r_2-\mathbf r_1|}-\frac1{|R\hat{\mathbf z}+\mathbf r_2|}-\frac1{|R\hat{\mathbf z}-\mathbf r_1|}\right].$$
For a small vector $\mathbf d$, put $\epsilon=2d_z/R+d^2/R^2$ and use $(1+\epsilon)^{-1/2}=1-\epsilon/2+3\epsilon^2/8-\dots$:
$$\frac1{|R\hat{\mathbf z}+\mathbf d|}=\frac1R-\frac{d_z}{R^2}+\frac{3d_z^2-d^2}{2R^3}+\dots$$
The $1/R$ terms cancel, $1+1-1-1=0$. The $1/R^2$ terms cancel too, since $-(z_2-z_1)+z_2-z_1=0$. In the $1/R^3$ term the squares of single displacements cancel and the cross terms remain:
$$\frac{-6z_1z_2+2\,\mathbf r_1\cdot\mathbf r_2}{2R^3}=\frac{x_1x_2+y_1y_2-2z_1z_2}{R^3}.\qquad∎$$

**Lemma 3 (normal modes).** Each Cartesian direction has two modes with $\omega_\pm=\omega_0\sqrt{1\pm c\kappa}$, where $c=1$ for $x$ and $y$, and $c=-2$ for $z$.

*Proof.* Lemma 1 gives $q^2/(4\pi\varepsilon_0R^3)=\kappa m\omega_0^2$. With $u$ standing for $x$, $y$ or $z$, the Hamiltonian is a sum of three independent parts
$$H_c=\frac{p_1^2+p_2^2}{2m}+\frac{m\omega_0^2}{2}(u_1^2+u_2^2)+c\kappa m\omega_0^2u_1u_2 .$$
Let $u_\pm=(u_1\pm u_2)/\sqrt2$, and likewise for the momenta. This is a rotation, so it preserves the commutators and the sums of squares, while $u_1u_2=(u_+^2-u_-^2)/2$. Hence
$$H_c=\sum_{\pm}\left[\frac{p_\pm^2}{2m}+\frac{m\omega_0^2}{2}(1\pm c\kappa)u_\pm^2\right].\qquad∎$$

## Proof of the theorem

The softest mode has $\omega^2=\omega_0^2(1-2\kappa)$. It is bound if $\kappa<1/2$, that is, $R^3>2\alpha$. The ground-state energy is then the sum of $\hbar\omega/2$ over six modes. Subtracting the energy $6\cdot\hbar\omega_0/2$ of the separated units gives the stated $E(R)$. The square root is strictly concave, so $\sqrt{1+x}+\sqrt{1-x}<2$ for $0<|x|<1$. Every bracket is therefore negative.

For small $x$,
$$\sqrt{1+x}=1+\frac x2-\frac{x^2}8+\frac{x^3}{16}-\frac{5x^4}{128}+\dots$$
Adding the series for $-x$ removes the odd powers:
$$\sqrt{1+x}+\sqrt{1-x}-2=-\frac{x^2}{4}-\frac{5x^4}{64}-\dots$$
Put $x=c\kappa$. The sums needed are $\sum c^2=1+1+4=6$ and $\sum c^4=1+1+16=18$. Thus
$$E=\frac{\hbar\omega_0}2\left[-\frac{6\kappa^2}{4}-\frac{90\kappa^4}{64}-\dots\right]
=-\frac34\hbar\omega_0\frac{\alpha^2}{R^6}-\frac{45}{64}\hbar\omega_0\frac{\alpha^4}{R^{12}}-\dots\qquad∎$$

The sixth power has a simple origin. The coupling goes as $R^{-3}$, and its first-order effect cancels between the raised and the lowered mode.

**Remark 1 (one dimension).** If the charges can move along the axis alone, $\sum c^2=4$ and the factor $3/4$ becomes $1/2$. Diagonalizing the coupled Hamiltonian in a basis of number states at $\kappa=0.01$ gives $ER^6/(\hbar\omega_0\alpha^2)=-0.75007$ in three dimensions and $-0.50006$ in one. The small excess over $3/4$ is the next term, $(45/64)\kappa^2=0.00007$.

## What the fluctuations do

The mean dipole of each unit stays zero, because the ground state is even under $(u_1,u_2)\to(-u_1,-u_2)$. The two dipoles are nevertheless correlated. From $\langle u_\pm^2\rangle=\hbar/(2m\omega_\pm)$,
$$\langle u_1u_2\rangle=\frac{\langle u_+^2\rangle-\langle u_-^2\rangle}{2}
=\frac{\hbar}{4m\omega_0}\left[\frac1{\sqrt{1+c\kappa}}-\frac1{\sqrt{1-c\kappa}}\right]\approx-\frac{c\kappa\hbar}{4m\omega_0}.$$
Along the axis $c=-2$ and the correlation is positive: the dipoles tend to point the same way, head to tail. Across the axis it is negative, so they tend to be antiparallel. Both arrangements lower the coupling energy, whose mean is
$$\langle V_3\rangle=\sum_c c\kappa m\omega_0^2\langle u_1u_2\rangle\approx-\frac{\hbar\omega_0\kappa^2}{4}\sum_cc^2=-\frac32\hbar\omega_0\kappa^2 .$$
This is twice $E$. To leading order, half of the coupling energy gained is spent on distorting the oscillators away from their free ground states. The diagonalization at $\kappa=0.01$ gives the ratio $E/\langle V_3\rangle=0.5000$.

The force along $R$ is $-dE/dR=-6C_6/R^7$ at leading order, directed towards smaller $R$.

## Other limits

**Remark 2 (classical limit).** When $k_BT\gg\hbar\omega_0$, a mode has the free energy $k_BT\ln(\hbar\omega/k_BT)$. The interaction free energy is
$$F=k_BT\sum_c\ln\frac{\omega_+\omega_-}{\omega_0^2}=\frac{k_BT}{2}\sum_c\ln(1-c^2\kappa^2)\approx-\frac{3k_BT\alpha^2}{R^6}.$$
The power is unchanged, but $k_BT$ replaces the quantum. This attraction vanishes as the classical temperature goes to zero, in agreement with the classical charges at rest in the opening paragraph.

**Remark 3 (retardation).** For positive $a,b$, $\int_0^\infty\ln[(\xi^2+a^2)/(\xi^2+b^2)]\,d\xi=\pi(a-b)$. The sum over modes can therefore be written as
$$E=\frac{\hbar}{2\pi}\int_0^\infty\sum_c\ln\left[1-c^2\kappa^2g^2\right]d\xi,\qquad g=\frac{\omega_0^2}{\omega_0^2+\xi^2},$$
where $\alpha g$ is the polarizability at imaginary frequency $i\xi$. The numbers $c$ describe the static dipole field. The field of an oscillating dipole has the transverse factor $(1-ikR-k^2R^2)e^{ikR}$ and the axial factor $-2(1-ikR)e^{ikR}$, with $k=\omega/c_0$ and $c_0$ the speed of light. At $\omega=i\xi$, with $s=\xi R/c_0$, they become $(1+s+s^2)e^{-s}$ and $-2(1+s)e^{-s}$. The bracket $1-c^2\kappa^2g^2$ is the determinant of the equations by which each dipole responds to the field of the other, and it vanishes at the mode frequencies. With the retarded factors in place of $c$ it keeps this property, and it then counts the modes of the field as well. To second order in $\alpha$ this gives
$$E=-\frac{\hbar\alpha^2}{2\pi R^6}\int_0^\infty g^2e^{-2s}\left[2(1+s+s^2)^2+4(1+s)^2\right]d\xi .$$
For $R\ll c_0/\omega_0$ the bracket is 6 and $\int g^2d\xi=\pi\omega_0/4$, which returns $C_6$. For $R\gg c_0/\omega_0$ one has $g\to1$, and $d\xi=(c_0/R)\,ds$. The bracket is $6+12s+10s^2+4s^3+2s^4$. With $\int_0^\infty s^ne^{-2s}ds=n!/2^{n+1}$ the integral over $s$ is $3+3+\frac52+\frac32+\frac32=\frac{23}2$, so
$$E\to-\frac{23\,\hbar c_0\alpha^2}{4\pi R^7}.$$
In the ground state the inverse sixth power thus belongs to separations well below $c_0/\omega_0$.

**Remark 4 (dipole–quadrupole term).** Let $\sigma^2=\hbar/(2m\omega_0)$ be the variance of each free coordinate. If a perturbation $V$ takes the free ground state entirely into states with $n$ quanta, second-order theory gives $-\langle V^2\rangle/(n\hbar\omega_0)$. For $V_3$, $n=2$ and $\langle V_3^2\rangle=6\sigma^4(q^2/4\pi\varepsilon_0)^2/R^6$. Inserting Lemma 1 returns $C_6=3\hbar\omega_0\alpha^2/4$ by a second route.

The next term in the expansion of $1/|R\hat{\mathbf z}+\mathbf d|$ is $-P(\mathbf d)/R^4$, with $P=(5d_z^3-3d_zd^2)/2$. Its mixed parts in $V$ are
$$V_4=\frac{q^2}{4\pi\varepsilon_0R^4}\left[\mathbf r_1\cdot\nabla P(\mathbf r_2)-\mathbf r_2\cdot\nabla P(\mathbf r_1)\right],$$
$$\nabla P(\mathbf r)=\left(-3xz,\,-3yz,\,3z^2-\tfrac32x^2-\tfrac32y^2\right).$$
The last component has no constant part on average, because its coefficients add to zero. Each piece of $V_4$ therefore creates one quantum on one unit and two on the other, so $n=3$. The mean squares of the components of $\nabla P$ are $9\sigma^4$, $9\sigma^4$ and $2(9+\frac94+\frac94)\sigma^4=27\sigma^4$. Each piece contributes $45\sigma^6$, and the two together $90\sigma^6$. Hence
$$\frac{C_8}{C_6}=\frac{90\sigma^6/3}{6\sigma^4/2}=10\sigma^2=\frac{5\hbar}{m\omega_0}.$$
No other second-order product enters at $R^{-8}$: the $R^{-5}$ coupling creates two quanta on each unit, or one and three, and so does not combine with $V_3$. While $C_6$ needs $\alpha$ and $\omega_0$ alone, $C_8$ also needs the mass.

## Two silica units across a dry gap

Take two SiO$_2$ formula units at $R=1.0$ nm, one on each side of a dry gap. The inputs are chosen for illustration, near typical values for silica: 22 units per nm³, an optical permittivity of 2.13 and $\hbar\omega_0=15$ eV.

The polarizability follows by treating a unit as a dielectric sphere of its own volume $v=1/22=0.04545$ nm³. Let the sphere have radius $a$ and permittivity $\varepsilon$, in a medium $\varepsilon_m$ with applied field $E_0$. The potential is $-E_{\rm in}r\cos\theta$ inside and $(-E_0r+b/r^2)\cos\theta$ outside. With $\beta=b/(a^3E_0)$, continuity of the potential gives $E_{\rm in}=E_0(1-\beta)$. Continuity of the normal displacement gives $\varepsilon(1-\beta)=\varepsilon_m(1+2\beta)$. Therefore
$$\alpha=a^3\beta=\frac{3v}{4\pi}\,\frac{\varepsilon-\varepsilon_m}{\varepsilon+2\varepsilon_m}.$$
In vacuum this is the Clausius–Mossotti relation, and
$$\alpha=\frac{3(0.04545)}{4\pi}\cdot\frac{1.13}{4.13}=0.00297\ \text{nm}^3 .$$
Then
$$C_6=0.75\,(15\ \text{eV})(0.002969\ \text{nm}^3)^2=9.9\times10^{-5}\ \text{eV nm}^6=1.6\times10^{-77}\ \text{J m}^6 .$$
At 1.0 nm the energy is $-0.099$ meV and the attractive force is 0.095 pN. The thermal energy at 300 K is 25.85 meV, some 260 times larger than the pair energy. One such pair cannot hold anything in place; adhesion of a particle by this attraction needs the combined action of very many pairs.

The model's own limits are far away. The coupling ratio is 0.003, the stability limit lies at 0.18 nm, and the $R^{-12}$ term is about $8\times10^{-6}$ of the leading one. Since $\hbar\omega_0/k_BT=580$, the electronic oscillators are in their ground state.

The effects left out of the theorem are larger. Each percentage below is relative to the dry pair attraction at the separation named, or at 1.0 nm where none is named.

- **Quadrupoles.** With the electron mass, which suits electrons that respond independently, $\hbar/(m\omega_0)=0.00508$ nm². In this one-centre model the $R^{-8}$ term adds 2.5 % at 1.0 nm and 16 % at 0.4 nm; with all higher multipoles kept at second order the figures are 2.6 % and 20 %. A real unit is wider. If its response sits on the oxygens, at $d\approx0.16$ nm from the silicon, two responding sites have a random relative displacement of mean square $2d^2$. Since $\nabla^2R^{-6}=30R^{-8}$, averaging over it adds a fraction $(2d^2/6)(30/R^2)=10d^2/R^2$ to leading order, or 26 % at 1.0 nm; the full orientational average of the inverse sixth power gives 31 % there. At 0.4 nm the expansion is not usable for such units.
- **Static moments.** The Si–O bond is partly ionic, so a real unit also has static higher moments. For a single pair at 1.0 nm their energy can be comparable to the attraction found here, or larger. It has either sign, depending on the orientations, and its plain average over random orientations is zero. Its size depends strongly on how the solid is cut into units. The same moments also polarize the other unit, and this induction energy is always attractive. For a silicon charge between $1.2e$ and $2.4e$ it is below 1 % of the pair attraction for a tetrahedral unit, and tens of per cent for a linear O–Si–O unit.
- **Retardation.** The length $c_0/\omega_0$ is 13 nm. Retardation lowers the attraction by 0.2 % at 1.0 nm and by 13 % at 13 nm.
- **Lattice vibrations.** Silica's static permittivity, roughly 3.8, implies a further polarizability of 0.0023 nm³. Assigned to one infrared oscillator of 0.13 eV on each unit, it adds 3.2 % at 300 K. Silica has several infrared bands, and the figure moves between about 2 and 4 % with the assignment.
- **Neighbours.** A third unit 0.357 nm from one member of the pair changes the energy beyond the sum of the three pair energies. This non-additive part strengthens the attraction by 4.9 % if the third unit stands behind on the axis, and weakens it by 3.4 % if it stands beside. These are single neighbours, not a sum over the solid.

## The model beside real silica

In a solid, the Clausius–Mossotti relation shifts the resonance to the frequency at which $(4\pi\alpha/3v)/(1-\omega^2/\omega_0^2)=1$. For the present inputs this is 12.8 eV. Real silica absorbs over a broad ultraviolet band above a gap of roughly 9 eV, so one sharp resonance is a coarse replacement. $C_6$ depends on how the absorption is spread over frequency, and it can be in error even when $\alpha$ is right. By Lemma 1, the chosen $\alpha$ and $\omega_0$ correspond to about 6 electrons per unit, fewer than the 16 valence electrons of SiO$_2$. In wet processing the assumption of a vacuum between the units is also broken. In water a unit responds through its excess over the liquid it displaces. With 1.77 chosen as the optical permittivity of water, the excess polarizability falls to 0.00069 nm³. If the same 15 eV quantum is kept, the electronic attraction is 5.4 % of the dry value. This number goes nearly as the square of the small difference $2.13-1.77=0.36$, so it is sensitive to both permittivities. A shift of 0.04 in that of water changes it by 23 to 27 % of itself. The same shift in that of silica changes it by about 16 %, because the dry value then moves in the same direction. The static permittivities, 3.8 and 78, give an excess of $-0.0050$ nm³; its sign drops out on squaring, and the formula of Remark 2, applied to this static response, adds a thermal attraction of 2.0 %. The slow reorientation of water molecules is classical at 300 K, but silica's vibrations are not, since their quantum of 0.13 eV is five times $k_BT$. This makes the result an estimate. On this estimate immersion reduces the pair attraction to roughly 7 % of its dry value. The excess response need not keep the 15 eV quantum, however, and a different ultraviolet resonance of water can move this figure by several per cent of the dry value: with single resonances, 12.8 eV for silica and between 11 and 18 eV for water, the electronic part runs from about 10 % down to 3 %. Dissolved ions, surface charge and the molecular structure of water are left out, so this figure is a size and not a prediction for a given rinse. The values used here are collected in the numerical output.

## Calculated quantities

```
Coefficient from number basis, E R^6/(hw0 alpha^2): -0.75007
Same, axial motion only: -0.50006
Next coefficient from number basis at k=0.05: 0.7065
Next coefficient, 45/64: 0.7031
Energy shift / mean coupling energy: 0.5000
Input: SiO2 units per volume: 22 nm^-3
Input: silica optical permittivity: 2.13
Input: silica static permittivity: 3.8
Input: oscillator quantum hw0: 15.0 eV
Input: lattice quantum: 0.13 eV
Input: water optical permittivity: 1.77
Input: water static permittivity: 78
Input: temperature: 300 K
Input: separation R: 1.0 nm
Volume per unit: 0.04545 nm^3
Polarizability volume alpha: 0.002969 nm^3
Implied resonance of the solid: 12.78 eV
Effective electrons per unit: 6.09
Coupling ratio alpha/R^3: 0.002969
Stability limit of R: 0.1811 nm
C6: 9.9171e-05 eV nm^6
C6 converted: 1.5889e-77 J m^6
Pair energy -C6/R^6: -0.09917 meV
Pair energy, full mode sum: -0.09917 meV
Attractive force 6 C6/R^7: 0.09533 pN
Thermal energy kT: 25.85 meV
hw0/kT: 580
R^-12 term / R^-6 term at R: 8.26e-06
hbar/(m w0), electron mass: 0.00508 nm^2
C8/C6 in units of hbar/(m w0): 5.00
R^-8 term / R^-6 term at 1.0 nm: 2.54 %
R^-8 term / R^-6 term at 0.4 nm: 15.9 %
Retardation length c/w0: 13.16 nm
Retarded / unretarded energy at R: 0.99827
Retarded / unretarded energy at c/w0: 0.868
Lattice polarizability volume: 0.002270 nm^3
Change by lattice vibrations at 300 K: +3.21 %
Neighbour distance in silica: 0.357 nm
Non-additive part, neighbour behind: +4.92 %
Non-additive part, neighbour beside: -3.37 %
Excess alpha in water, optical: 0.000689 nm^3
Excess alpha in water, static: -0.005039 nm^3
Electronic attraction in water / dry C6: 5.38 %
Static thermal attraction in water / dry C6: 1.99 %
```
